# Knudsen Minimum of Phonon Heat Flow in a Diffuse-Walled Slab: test program

```python
"""
Knudsen minimum of phonon heat flow in a slab with diffuse walls.

Result under test: for gray phonons with only momentum-conserving scattering,
    S(z) = 1 + integral_0^L K(|z-z'|) S(z') dz',   K = (3/4)(E1 - E3),
and g(L) = (1/L^2) integral (S-1) dz has a minimum at finite L.
Symbols: L = width / mean free path, Q = S-1 = local heat flux divided by
(C v path/3)*(-dT/dx), g = (kappa_eff/width)/(C v/3), C = heat capacity per
volume, v = phonon speed, E_n = exponential integrals.
At the minimum: mean Q = Q_wall + Q_wall^2/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn


def second_antiderivative(s):
    return 0.75 * (expn(3, s) - expn(5, s))


def first_antiderivative(s):
    return -0.75 * (expn(2, s) - expn(4, s))


def graded_edges(width, cells):
    return 0.5 * width * (1 - np.cos(np.pi * np.arange(cells + 1) / cells))


def leak_matrix(edges):
    """Galerkin matrix of (identity - K) for piecewise-constant functions."""
    f = second_antiderivative(np.abs(edges[:, None] - edges[None, :]))
    return f[:-1, :-1] + f[1:, 1:] - f[:-1, 1:] - f[1:, :-1]


def total_flux(d, matrix, alpha):
    """Integral of Q and the source S = 1 + alpha Q."""
    source = np.linalg.solve(np.diag((1 - alpha) * d) + alpha * matrix, d)
    return d @ source - (matrix @ source).sum(), source


def solve_slab(L, alpha=1.0, cells=120):
    """Mesh-extrapolated [integral of Q, Q at the wall]."""
    results = []
    for n in (cells, 2 * cells):
        edges = graded_edges(L, n)
        total, source = total_flux(np.diff(edges), leak_matrix(edges), alpha)
        wall = source @ np.diff(first_antiderivative(edges))
        results.append(np.array([total, wall]))
    return (4 * results[1] - results[0]) / 3


def g_value(L, alpha=1.0):
    return solve_slab(L, alpha)[0] / L**2


def kinetic_slab(L, specular=0.0, cells=160):
    """Direction-resolved transport equation, solved by sweeps along rays."""
    x, w = np.polynomial.legendre.leggauss(24)
    mu = (0.5 * (x + 1))[:, None]
    azimuth = 2 * np.pi * (np.arange(6) + 0.5) / 6
    nx = np.sqrt(1 - mu**2) * np.cos(azimuth)
    weight = (0.25 * w / 6)[:, None] * np.ones((1, 6))
    sign = np.array([1.0, -1.0])[:, None, None]
    a = mu * cells / L
    temp = 0.1 * np.linspace(-1, 1, cells)   # deliberately asymmetric start
    qx, qy = np.zeros(cells), np.zeros(cells)
    start = np.zeros((2, 24, 6))
    average = np.zeros((cells, 2, 24, 6))
    for _ in range(1000):
        column = (slice(None), None, None, None)
        source = (temp[column] + 3 * qx[column] * nx
                  + 3 * qy[column] * sign * mu + nx)
        source[:, 1] = source[::-1, 1].copy()
        ray = start
        for c in range(cells):
            new = ((a - 0.5) * ray + source[c]) / (a + 0.5)
            average[c] = 0.5 * (ray + new)
            ray = new
        emission = 4 * (weight * mu * ray).sum(axis=(1, 2))
        start = ((1 - specular) * emission[:, None, None]
                 + specular * ray)[::-1].copy()
        f = average.copy()
        f[:, 1] = average[::-1, 1]
        f *= weight
        new_temp = f.sum(axis=(1, 2, 3))
        new_qx = (f * nx).sum(axis=(1, 2, 3))
        new_qy = (f * sign * mu).sum(axis=(1, 2, 3))
        change = max(np.abs(new_temp - temp).max(),
                     np.abs(new_qx - qx).max(), np.abs(new_qy - qy).max())
        temp, qx, qy = new_temp, new_qx, new_qy
        if change < 1e-9:
            break
    return 3 * qx.mean() / L, np.ptp(temp), np.abs(qy).max()


def heat_weight(x):
    return x**4 * np.exp(-x) / (-np.expm1(-x))**2


def spectral_g(width, power, cells=80):
    """g when the path varies as frequency^(-power), with fixed mean rate."""
    x, w = np.polynomial.legendre.leggauss(20)
    x = 12.5 * (x + 1)
    w = w * heat_weight(x)
    w /= w.sum()
    paths = (w @ x**power) / x**power
    edges = graded_edges(width, cells)
    d = np.diff(edges)
    matrices = [leak_matrix(edges / p) for p in paths]
    left = sum(wi * m for wi, m in zip(w, matrices))
    right = sum(wi * (d - p * m.sum(axis=1))
                for wi, p, m in zip(w, paths, matrices))
    drift = np.linalg.solve(left, right)
    total = sum(wi * (d @ (drift + p) - p * (m @ (drift + p)).sum())
                for wi, p, m in zip(w, paths, matrices))
    return total / width**2


# Drifted Bose distribution: energy flux must equal C T u / 3.
xg, wg = np.polynomial.legendre.leggauss(80)
xg, wg = 20 * (xg + 1), 20 * wg
cg, wc = np.polynomial.legendre.leggauss(10)
beta = 1e-3
bose = 1 / np.expm1(xg[:, None] * (1 - beta * cg))
drift_flux = 0.5 * np.einsum('i,j,ij->', wg * xg**3, wc * cg, bose)
heat_integral = wg @ heat_weight(xg)
assert abs(drift_flux / (beta * heat_integral / 3) - 1) < 1e-4

# Kernel against its angular definition, and its two moments.
def kernel(s):
    return 0.75 * (expn(1, s) - expn(3, s))


angular = quad(lambda m: 0.75 * (1 - m * m) / m * np.exp(-0.7 / m), 0, 1)[0]
assert abs(angular - kernel(0.7)) < 1e-8
norm = 2 * (quad(kernel, 0, 1)[0] + quad(kernel, 1, 60)[0])
moment = 2 * quad(lambda s: s * s * kernel(s), 0, 60, limit=200)[0]
assert abs(norm - 1) < 1e-6 and abs(moment - 0.4) < 1e-6

# Thin-slab logarithm: the next term is of order L g^2.
thin_data = []
for L in (1e-3, 1e-2):
    g = g_value(L)
    logarithm = 0.75 * (np.log(1 / L) + 1 - np.euler_gamma)
    assert abs(g - logarithm) < 1.5 * L * g**2
    thin_data.append((L, g, logarithm))

# Growth of the integrated source equals the squared wall value.
delta = 0.02
growth = 1 + (solve_slab(1 + delta)[0] - solve_slab(1 - delta)[0]) / (2 * delta)
wall_square = (1 + solve_slab(1.0)[1])**2
assert abs(growth / wall_square - 1) < 1e-3

# Minimum from the wall condition, then by direct minimization.
def stationarity(L):
    total, wall = solve_slab(L)
    return total / L - wall - 0.5 * wall**2


L_min = brentq(lambda L: -stationarity(L), 0.1, 10, xtol=1e-7)
direct = minimize_scalar(lambda y: g_value(np.exp(y)),
                         bounds=(np.log(0.1), np.log(10)), method='bounded',
                         options={'xatol': 1e-5})
assert abs(np.exp(direct.x) / L_min - 1) < 5e-3
total_min, wall_min = solve_slab(L_min)
g_min = total_min / L_min**2

# Independent transport solution at the minimum and on both sides.
kinetic = {}
for L in (0.4 * L_min, L_min, 2.5 * L_min):
    g_kin, temp_spread, cross_flux = kinetic_slab(L)
    assert abs(g_kin / g_value(L) - 1) < 2e-3
    assert temp_spread < 1e-5 and cross_flux < 1e-5
    kinetic[L] = g_kin

# Thick slab: slip length from the wall value, tested at another width.
thick = {L: solve_slab(L, cells=200) for L in (10.0, 14.0)}
slip = {L: (1 + r[1]) / np.sqrt(5) - L / 2 for L, r in thick.items()}
assert abs(slip[10.0] - slip[14.0]) < 5e-3
ell = slip[10.0]
rise_found = thick[14.0][0] - thick[10.0][0] + 4
rise_law = 5 / 12 * ((14 + 2 * ell)**3 - (10 + 2 * ell)**3)
assert abs(rise_found / rise_law - 1) < 2e-3

# Scan of widths: lower bound, single minimum, and the resistive contrast.
grid = np.geomspace(0.2, 30, 81)
stored = []
for L in grid:
    pair = []
    for n in (70, 140):
        edges = graded_edges(L, n)
        pair.append((np.diff(edges), leak_matrix(edges)))
    stored.append(pair)


def scan(alpha):
    values = []
    for L, (coarse, fine) in zip(grid, stored):
        t1, t2 = total_flux(*coarse, alpha)[0], total_flux(*fine, alpha)[0]
        values.append((4 * t2 - t1) / 3 / L**2)
    return np.array(values)


gray = scan(1.0)
assert np.all(gray * grid**2 + grid >= 5 * grid**3 / 12)
assert np.count_nonzero(np.diff(np.sign(np.diff(gray)))) == 1
resistive = scan(0.0)
assert np.all(np.diff(resistive) < 0) and np.all(gray > resistive)
film = quad(lambda m: 1.5 * (1 - m * m) * (1 - m * (1 - np.exp(-1 / m))),
            0, 1)[0]
assert abs(g_value(1.0, 0.0) / film - 1) < 1e-4


def recovery(values):
    """Largest relative rise of g above an earlier value."""
    return values / np.minimum.accumulate(values) - 1


low, high = 1.0, 1000.0
assert recovery(scan(low / (1 + low))).max() < 1e-6
assert recovery(scan(high / (1 + high))).max() > 1e-2
for _ in range(12):
    middle = np.sqrt(low * high)
    if recovery(scan(middle / (1 + middle))).max() > 1e-6:
        high = middle
    else:
        low = middle
critical_ratio = np.sqrt(low * high)

# Worked example: rough values in the regime of very pure NaF near 12 K.
temperature, speed = 12.0, 4000.0
path_normal, path_resistive = 200e-6, 10e-3
ion_spacing, branch_ratio = 2.3e-10, 1.7
thermal_wave = const.k * temperature / (const.hbar * speed)
heat_capacity = 3 / (2 * np.pi**2) * const.k * thermal_wave**3 * heat_integral
unit = heat_capacity * speed / 3
width_min = L_min * path_normal
x_peak = minimize_scalar(lambda x: -heat_weight(x), bounds=(1, 8),
                         method='bounded').x
wavelength = 2 * np.pi / (x_peak * thermal_wave)

# Neglected effects for the example.
ratio = path_resistive / path_normal
alpha = ratio / (1 + ratio)
mixed = scan(alpha)
recover = recovery(mixed)
i_low = int(np.argmin(mixed[:int(np.argmax(recover)) + 1]))
local = minimize_scalar(lambda y: g_value(np.exp(y), alpha), method='bounded',
                        bounds=(np.log(grid[max(i_low - 1, 0)]),
                                np.log(grid[i_low + 1])))
assert abs(spectral_g(1.0, 0) / g_value(1.0) - 1) < 2e-3
spectral = minimize_scalar(lambda y: spectral_g(np.exp(y), 2),
                           bounds=(np.log(0.3), np.log(12)),
                           method='bounded', options={'xatol': 5e-3})
spectral_ends = spectral_g(0.3, 2), spectral_g(12.0, 2)
g_specular = kinetic_slab(L_min, 0.1)[0]
roughness = wavelength * np.sqrt(np.log(10)) / (4 * np.pi)
branch_sum = 2 + branch_ratio**-2
mean_speed = (3 / (2 + branch_ratio**-3))**(1 / 3)
branch_change = branch_sum / (3 / mean_speed**2) - 1
dispersion = 1 - np.cos(np.pi * ion_spacing / wavelength)

print(f"Kernel norm and second moment: {norm:.6f}, {moment:.6f}")
for L, g, logarithm in thin_data:
    print(f"Thin slab L={L:.3f}: g={g:.4f}, logarithmic law={logarithm:.4f}")
print("L, g (normal only), g (resistive only), dimensionless:")
for L in (0.1, 0.3, 1.0, 3.0, 10.0):
    print(f"  {L:5.1f}  {g_value(L):.4f}  {g_value(L, 0.0):.4f}")
print(f"dI/dL at L=1, difference and wall square: {growth:.5f}, {wall_square:.5f}")
print(f"Minimum, width/path: {L_min:.4f}")
print(f"Minimum by direct search, width/path: {np.exp(direct.x):.4f}")
print(f"g at minimum: {g_min:.5f}")
print(f"Mean Q and wall Q at minimum: {total_min / L_min:.4f}, {wall_min:.4f}")
for L, g in kinetic.items():
    print(f"Kinetic solver L={L:.4f}: g={g:.5f}, integral eq. {g_value(L):.5f}")
print(f"Slip length/path from L=10 and L=14: {ell:.4f}, {slip[14.0]:.4f}")
print(f"I(14)-I(10), found and cubic law: {rise_found:.2f}, {rise_law:.2f}")
print(f"Smallest resistive/normal path ratio with a minimum: {critical_ratio:.1f}")
print(f"Example temperature: {temperature:.1f} K")
print(f"Example phonon speed: {speed:.0f} m/s")
print(f"Normal path: {path_normal * 1e6:.0f} um")
print(f"Resistive path: {path_resistive * 1e6:.0f} um")
print(f"Thermal energy kT: {const.k * temperature / const.e:.6f} eV")
print(f"Heat capacity: {heat_capacity:.1f} J/(m^3 K)")
print(f"C v/3: {unit:.4e} W/(m^2 K)")
print(f"Width at minimum: {width_min * 1e6:.1f} um = {width_min * 1e10:.3e} angstrom")
print(f"kappa/width at minimum: {unit * g_min:.4e} W/(m^2 K)")
print(f"kappa at minimum: {unit * g_min * width_min:.1f} W/(m K)")
print(f"With resistive path: local g={local.fun:.4f}")
print(f"  its width: {np.exp(local.x) * alpha * path_normal * 1e6:.1f} um")
print(f"  later rise of g above it: {100 * recover.max():.2f} %")
print(f"Path ~ frequency^-2: lowest g={spectral.fun:.4f}")
print(f"  its width: {np.exp(spectral.x) * path_normal * 1e6:.0f} um")
print(f"  g at width/path 0.3 and 12: {spectral_ends[0]:.4f}, {spectral_ends[1]:.4f}")
print(f"10% specular walls: g change {100 * (g_specular / kinetic[L_min] - 1):.2f} %")
print(f"Dominant phonon wavelength: {wavelength * 1e10:.1f} angstrom")
print(f"Roughness for 10% specular, normal incidence: {roughness * 1e10:.2f} angstrom")
print(f"Assumed longitudinal/transverse speed ratio: {branch_ratio:.1f}")
print(f"Branch speeds: C v/3 change {100 * branch_change:.1f} %")
print(f"Assumed ion spacing: {ion_spacing * 1e10:.1f} angstrom")
print(f"Chain dispersion: group speed lower by {100 * dispersion:.2f} %")
print("verified")
```

Output:

```
Kernel norm and second moment: 1.000000, 0.400000
Thin slab L=0.001: g=5.5288, logarithmic law=5.4979
Thin slab L=0.010: g=3.9243, logarithmic law=3.7710
L, g (normal only), g (resistive only), dimensionless:
    0.1  2.6471  2.0913
    0.3  2.2860  1.3518
    1.0  2.2427  0.6839
    3.0  2.8837  0.2920
   10.0  5.6858  0.0963
dI/dL at L=1, difference and wall square: 5.68329, 5.68313
Minimum, width/path: 0.6303
Minimum by direct search, width/path: 0.6303
g at minimum: 2.19963
Mean Q and wall Q at minimum: 1.3864, 0.9424
Kinetic solver L=0.2521: g=2.32732, integral eq. 2.32733
Kinetic solver L=0.6303: g=2.19961, integral eq. 2.19963
Kinetic solver L=1.5757: g=2.39174, integral eq. 2.39177
Slip length/path from L=10 and L=14: 0.5819, 0.5819
I(14)-I(10), found and cubic law: 873.10, 873.11
Smallest resistive/normal path ratio with a minimum: 19.0
Example temperature: 12.0 K
Example phonon speed: 4000 m/s
Normal path: 200 um
Resistive path: 10000 um
Thermal energy kT: 0.001034 eV
Heat capacity: 3302.4 J/(m^3 K)
C v/3: 4.4032e+06 W/(m^2 K)
Width at minimum: 126.1 um = 1.261e+06 angstrom
kappa/width at minimum: 9.6854e+06 W/(m^2 K)
kappa at minimum: 1220.9 W/(m K)
With resistive path: local g=2.1349
  its width: 150.1 um
  later rise of g above it: 25.55 %
Path ~ frequency^-2: lowest g=2.3683
  its width: 158 um
  g at width/path 0.3 and 12: 2.5054, 4.5267
10% specular walls: g change 13.94 %
Dominant phonon wavelength: 41.8 angstrom
Roughness for 10% specular, normal incidence: 5.04 angstrom
Assumed longitudinal/transverse speed ratio: 1.7
Branch speeds: C v/3 change -3.9 %
Assumed ion spacing: 2.3 angstrom
Chain dispersion: group speed lower by 1.49 %
verified
```
